# Mobility Limited by Randomly Oriented Point Dipoles in a Bulk Semiconductor: a program that tests the result

```python
"""
Result under test: independent, randomly oriented, unscreened point dipoles
(moment p, density N) in a medium of dielectric constant kappa give, in Born order,
    1/tau = 8 pi N m e^2 p^2 / (3 kappa^2 hbar^3 k)                 (Gaussian)
    mu = sqrt(2) kappa^2 hbar^2 sqrt(kB T) / (pi^1.5 N m^1.5 e p^2)
for nondegenerate electrons of mass m and wavenumber k.
Working units: eV, nm, s.  'coulomb' is the Gaussian e^2 in eV nm and p = e*length.
tau/m in nm^2/(eV s) is the mobility in nm^2/(V s).
The dimensionless dipole strength is m e p/(kappa hbar^2).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq

pi = np.pi
hbar = const.hbar / const.e
hbar2_over_m0 = const.hbar**2 / const.m_e / const.e * 1e18
coulomb = const.e / (4 * pi * const.epsilon_0) * 1e9
boltzmann = const.k / const.e

# Rough typical values for strongly compensated GaN
mass_ratio = 0.20
kappa = 9.5
kappa_high = 5.4
length = 0.5                 # nm, separation of the charges in a pair
density = 5e18 * 1e-21       # pairs per nm^3
electrons = 1e16 * 1e-21     # free electrons per nm^3
phonon_energy = 0.091        # eV, polar optical phonon
coupling_piezo = 0.02        # squared electromechanical coupling
deformation = 8.0            # eV
stiffness = 400e9 / const.e * 1e-27   # eV/nm^3, from 400 GPa
mass = mass_ratio * hbar**2 / hbar2_over_m0


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


def closed_rate(k, separation=length):
    return (8 * pi * density * mass * coulomb**2 * separation**2
            / (3 * kappa**2 * hbar**3 * k))


def closed_mobility(T, m=mass):
    return (np.sqrt(2) * kappa**2 * hbar**2 * np.sqrt(boltzmann * T)
            / (pi**1.5 * density * m**1.5 * coulomb**2 * length**2)) * 1e-14


def thermal_k(T):
    return np.sqrt(2 * mass * boltzmann * T) / hbar


# ---- Fourier transform of p.r/r^3 with a weak Gaussian convergence factor ----
r, wr = gauss(0, 300, 900)
u, wu = gauss(-1, 1, 500)
damping = np.exp(-(0.02 * r)**2)
transform = 2 * pi * np.sum((wr * damping)[:, None] * wu * u
                            * np.sin(r[:, None] * u))
# The finite damping shifts the result by about 8e-4 of its value.
assert abs(transform / (4 * pi) - 1) < 2e-3

# ---- Cross terms: all dipoles in phase, directions independent ----
rng = np.random.default_rng(7)
directions = rng.normal(size=(20000, 40, 3))
directions /= np.linalg.norm(directions, axis=2)[:, :, None]
cross_test = 3 * np.mean(directions[:, :, 2].sum(axis=1)**2) / 40
assert abs(cross_test - 1) < 0.05     # sampling error is about 0.01


# ---- Golden rule by explicit sums over final and dipole directions ----
def sphere(n_cos, n_phi):
    c, w = gauss(-1, 1, n_cos)
    phi = 2 * pi * (np.arange(n_phi) + 0.5) / n_phi
    cc, pp = np.meshgrid(c, phi, indexing="ij")
    s = np.sqrt(1 - cc**2)
    vec = np.stack([s * np.cos(pp), s * np.sin(pp), cc], axis=-1).reshape(-1, 3)
    return vec, np.repeat(w / (2 * n_phi), n_phi)


final_dirs, final_weights = sphere(40, 16)
dipole_dirs, dipole_weights = sphere(4, 8)


def golden_rule_rate(k, dirs=dipole_dirs, weights=dipole_weights):
    q = k * (final_dirs - np.array([0.0, 0.0, 1.0]))
    q2 = np.sum(q**2, axis=1)
    potential = 4 * pi * coulomb * length / kappa * (q @ dirs.T) / q2[:, None]
    strength2 = potential**2 @ weights
    loss = 1 - final_dirs[:, 2]
    states = mass * k / (2 * pi**2 * hbar**2)
    return (2 * pi / hbar * density * states
            * np.sum(final_weights * loss * strength2))


for k_test in (0.05, 0.37, 1.1):
    assert abs(golden_rule_rate(k_test) / closed_rate(k_test) - 1) < 1e-8
one = np.array([1.0])
along = golden_rule_rate(0.3, np.array([[0., 0., 1.]]), one) / closed_rate(0.3)
across = golden_rule_rate(0.3, np.array([[1., 0., 0.]]), one) / closed_rate(0.3)
assert abs(along - 1.5) < 1e-8 and abs(across - 0.75) < 1e-8


# Unweighted rate with a smallest angle, relative to the momentum rate
def out_rate_ratio(angle):
    unweighted = quad(lambda a: np.sin(a) / (2 - 2 * np.cos(a)), angle, pi,
                      epsabs=1e-10, limit=300)[0]
    weighted = quad(lambda a: np.sin(a) * (1 - np.cos(a)) / (2 - 2 * np.cos(a)),
                    0, pi)[0]
    return unweighted / weighted


out_ratios = [out_rate_ratio(np.radians(a)) for a in (1.0, 0.1)]
for a, value in zip((1.0, 0.1), out_ratios):
    assert abs(value + np.log(np.sin(np.radians(a) / 2))) < 1e-6


# ---- Mobility from the field-driven change of the distribution ----
def drift_mobility(T):
    radius, w_radius = gauss(0, 6.5, 70)
    cosine, w_cosine = gauss(-1, 1, 12)
    tau = np.array([1 / golden_rule_rate(thermal_k(T) * s) for s in radius])
    uz = radius[:, None] * cosine
    perp2 = radius[:, None]**2 * (1 - cosine**2)
    h = 1e-4
    slope = (np.exp(-perp2 - (uz + h)**2) - np.exp(-perp2 - (uz - h)**2)) / (2 * h)
    volume = (w_radius * radius**2)[:, None] * w_cosine
    current = -np.sum(volume * uz * tau[:, None] * slope)
    number = np.sum(volume * np.exp(-perp2 - uz**2))
    return current / number / mass * 1e-14


temperatures = (150.0, 300.0, 600.0)
numeric = [drift_mobility(T) for T in temperatures]
for T, value in zip(temperatures, numeric):
    assert abs(value / closed_mobility(T) - 1) < 1e-5
exponent = np.log(numeric[2] / numeric[0]) / np.log(4)
assert abs(exponent - 0.5) < 1e-6


# ---- Full scattering by a 1/r^2 dipole, without the Born approximation ----
def angular_problem(strength, m, top):
    l = np.arange(m, top + 1)
    c = np.sqrt(((l[:-1] + 1.0)**2 - m * m)
                / ((2 * l[:-1] + 1) * (2 * l[:-1] + 3)))
    cosine = np.diag(c, 1) + np.diag(c, -1)
    values, vectors = eigh(np.diag(l * (l + 1.0)) + 2 * strength * cosine)
    return l, cosine, values, vectors


def partial_wave_sum(strength, lmax):
    """k^2 times the orientation-averaged momentum-transfer cross section."""
    top = lmax + 6
    smat, cosmat = {}, {}
    for m in range(top + 1):
        l, cosmat[m], values, vectors = angular_problem(strength, m, top)
        order = -0.5 + np.sqrt(0.25 + values)
        smat[m] = (vectors * np.exp(-1j * pi * order)) @ vectors.T * (-1.0)**l
    total = 0.0
    for m in range(-lmax, lmax + 1):
        a, b = abs(m), abs(m + 1)
        keep = lmax + 1 - a
        comm = smat[a] @ cosmat[a] - cosmat[a] @ smat[a]
        total += np.sum(abs(comm[:, :keep])**2)
        raising = np.zeros((top + 1 - b, top + 1 - a))
        for l in range(a, top + 1):
            if l + 1 <= top:
                raising[l + 1 - b, l - a] = -np.sqrt(
                    (l + m + 1) * (l + m + 2) / ((2 * l + 1) * (2 * l + 3)))
            if l - 1 >= b:
                raising[l - 1 - b, l - a] = np.sqrt(
                    (l - m) * (l - m - 1) / ((2 * l - 1) * (2 * l + 1)))
        comm = smat[b] @ raising - raising @ smat[a]
        total += np.sum(abs(comm[:, :keep])**2)
    return pi / 2 * total


def full_cross_section(strength):
    """Removes the leading inverse-square tail in the largest partial wave."""
    low, high = partial_wave_sum(strength, 16), partial_wave_sum(strength, 32)
    return (33**2 * high - 17**2 * low) / (33**2 - 17**2)


bohr = kappa * hbar2_over_m0 / mass_ratio / coulomb
strength = length / bohr
weak = 0.01
k_test = 0.37
wave_rate = density * hbar * k_test / mass * full_cross_section(weak) / k_test**2
weak_ratio = wave_rate / closed_rate(k_test, weak * bohr)
# Remaining differences: higher Born orders and the partial-wave tail.
assert abs(weak_ratio - 1) < 2e-3
born_ratio = full_cross_section(strength) / (8 * pi / 3 * strength**2)
critical = brentq(lambda s: angular_problem(s, 0, 30)[2][0] + 0.25, 0.1, 1.5)
assert strength < critical


# ---- Neglected effects, from the squared potential per volume, spectrum(q) ----
# These elastic rates are in Born order.  Beyond it, the finite pair length raises
# the example's dipole mobility by about 1.4 % at 150 K and 2.2 % at 300 K.
# Charged centres are screened linearly by the free electrons alone, so the charged
# density that matches the dipoles is only a rough estimate.
def mobility(spectrum, T, extra=None):
    s, ws = gauss(0, 6.5, 180)
    t, wt = gauss(0, 1, 240)       # t = sine of half the scattering angle
    k = thermal_k(T) * s
    angular = (4 * t**3 * spectrum(2 * k[:, None] * t)) @ wt
    rate = 2 * pi / hbar * mass * k / (2 * pi**2 * hbar**2) * angular
    if extra is not None:
        rate = rate + extra(s**2 * boltzmann * T, T)
    weight = ws * s**4 * np.exp(-s**2)
    return np.sum(weight / rate) / np.sum(weight) / mass * 1e-14


def point(q):
    return density * (4 * pi * coulomb * length / kappa)**2 / (3 * q**2)


def pair(q):
    return (density * (4 * pi * coulomb / (kappa * q**2))**2
            * 2 * (1 - np.sinc(q * length / pi)))


for q_test in (0.4, 3.0):
    average = quad(lambda c: 0.5 * abs(np.exp(0.5j * q_test * length * c)
                   - np.exp(-0.5j * q_test * length * c))**2, -1, 1)[0]
    direct = density * (4 * pi * coulomb / (kappa * q_test**2))**2 * average
    assert abs(direct / pair(q_test) - 1) < 1e-9

frohlich = (coulomb * (1 / kappa_high - 1 / kappa)
            / np.sqrt(2 * phonon_energy * hbar2_over_m0 / mass_ratio))


def optical_rate(E, T):
    """Total scattering-out rate by absorption and emission.

    Used as a relaxation rate it omits in-scattering, which makes the optical-phonon
    and total mobilities at 300 K roughly 13 to 21 % too low.
    """
    number = 1 / np.expm1(phonon_energy / (boltzmann * T))
    ratio = E / phonon_energy
    absorb = number * np.arcsinh(np.sqrt(ratio))
    emit = (number + 1) * np.arccosh(np.sqrt(np.maximum(ratio, 1.0)))
    return 2 * frohlich * phonon_energy / hbar * (absorb + emit) / np.sqrt(ratio)


def degeneracy_ratio(T):
    band = 2 * (mass * boltzmann * T / (2 * pi * hbar**2))**1.5

    def fermi(x, eta):
        return 1 / (np.exp(x - eta) + 1)

    def filling(eta):
        return 2 / np.sqrt(pi) * quad(lambda x: np.sqrt(x) * fermi(x, eta), 0, 60)[0]

    eta = brentq(lambda y: filling(y) - electrons / band, -15, 5)
    top = quad(lambda x: x**2 * fermi(x, eta) * (1 - fermi(x, eta)), 0, 60)[0]
    bottom = 1.5 * quad(lambda x: np.sqrt(x) * fermi(x, eta), 0, 60)[0]
    return top / bottom / (8 / (3 * np.sqrt(pi)))


# ---- Printed numbers ----
charge_esu = const.e * const.c * 10
print(f"effective mass / free mass: {mass_ratio:.2f}")
print(f"static, high-frequency dielectric constants: {kappa:.1f}, {kappa_high:.1f}")
print(f"pair separation: {length:.2f} nm")
print(f"dipole moment: {charge_esu * length * 1e-7 / 1e-18:.1f} debye")
print(f"pair density: {density * 1e21:.1e} cm^-3")
print(f"free-electron density: {electrons * 1e21:.1e} cm^-3")
print(f"optical phonon energy: {phonon_energy * 1e3:.0f} meV")
print(f"piezo coupling squared: {coupling_piezo:.3f}")
print(f"deformation potential: {deformation:.1f} eV")
print(f"elastic stiffness: {stiffness * const.e * 1e27 / 1e9:.0f} GPa")
print(f"effective Bohr radius: {bohr:.3f} nm")
print(f"dipole strength, critical strength: {strength:.4f}, {critical:.4f}")
print(f"full / Born cross section, strength 0.01: {weak_ratio:.5f}")
print(f"full / Born cross section, example: {born_ratio:.4f}")
print(f"rate for dipoles along, across k / average: {along:.3f}, {across:.3f}")
print(f"out rate / momentum rate, cut 1, 0.1 deg: "
      f"{out_ratios[0]:.2f}, {out_ratios[1]:.2f}")
k300 = thermal_k(300)
tau300 = 1 / closed_rate(k300)
print(f"wavenumber at E = kT, 300 K: {k300:.4f} nm^-1")
print(f"relaxation time at E = kT, 300 K: {tau300 * 1e12:.4f} ps")
print(f"thermal average of sqrt(E/kT): {8 / (3 * np.sqrt(pi)):.4f}")
print(f"mean relaxation time, 300 K: {numeric[1] * mass * 1e26:.4f} ps")
for T, value in zip(temperatures, numeric):
    print(f"dipole mobility, {T:.0f} K: {value:.0f} cm2/Vs")
print(f"temperature exponent, 150 to 600 K: {exponent:.5f}")
print(f"mobility ratio for 10 % larger mass: "
      f"{closed_mobility(300, 1.1 * mass) / closed_mobility(300):.3f}")

for T in (150.0, 300.0):
    thermal = boltzmann * T
    screen2 = 4 * pi * electrons * coulomb / (kappa * thermal)
    base = closed_mobility(T)
    assert abs(mobility(point, T) / base - 1) < 1e-5

    def screened(q):
        return point(q) * (q**2 / (q**2 + screen2))**2

    def charged(q):
        return electrons * (4 * pi * coulomb / (kappa * (q**2 + screen2)))**2

    def piezo(q):
        return coupling_piezo * thermal * 4 * pi * coulomb / (kappa * q**2)

    def acoustic(q):
        return deformation**2 * thermal / stiffness + 0 * q

    def others(q):
        return charged(q) + piezo(q) + acoustic(q)

    ion = mobility(charged, T)
    optical = mobility(lambda q: 0 * q, T, optical_rate)
    without = mobility(others, T, optical_rate)
    total = mobility(lambda q: others(q) + point(q), T, optical_rate)
    k = thermal_k(T)
    path = hbar * k / mass / closed_rate(k)
    speed = hbar * k / mass * 1e-7
    tag = f"{T:.0f} K"
    print(f"{tag} screened / unscreened mobility: {mobility(screened, T) / base:.4f}")
    print(f"{tag} finite pair / point mobility: {mobility(pair, T) / base:.4f}")
    print(f"{tag} degenerate / classical mobility: {degeneracy_ratio(T):.5f}")
    print(f"{tag} mean free path at E = kT: {path:.1f} nm")
    print(f"{tag} k times mean free path: {k * path:.1f}")
    print(f"{tag} field for drift = 0.1 thermal speed: {0.1 * speed / base:.0f} V/cm")
    print(f"{tag} charged-centre mobility (1e16 cm^-3): {ion:.0f} cm2/Vs")
    print(f"{tag} charged density matching dipoles: "
          f"{electrons * 1e21 * ion / base:.2e} cm^-3")
    print(f"{tag} optical-phonon mobility: {optical:.3g} cm2/Vs")
    print(f"{tag} piezoelectric mobility: {mobility(piezo, T):.0f} cm2/Vs")
    print(f"{tag} acoustic mobility: {mobility(acoustic, T):.0f} cm2/Vs")
    print(f"{tag} total mobility without dipoles: {without:.0f} cm2/Vs")
    print(f"{tag} total mobility with dipoles: {total:.0f} cm2/Vs")

print("no test failed")
```

It prints:

```
effective mass / free mass: 0.20
static, high-frequency dielectric constants: 9.5, 5.4
pair separation: 0.50 nm
dipole moment: 24.0 debye
pair density: 5.0e+18 cm^-3
free-electron density: 1.0e+16 cm^-3
optical phonon energy: 91 meV
piezo coupling squared: 0.020
deformation potential: 8.0 eV
elastic stiffness: 400 GPa
effective Bohr radius: 2.514 nm
dipole strength, critical strength: 0.1989, 0.6393
full / Born cross section, strength 0.01: 1.00009
full / Born cross section, example: 1.0362
rate for dipoles along, across k / average: 1.500, 0.750
out rate / momentum rate, cut 1, 0.1 deg: 4.74, 7.04
wavenumber at E = kT, 300 K: 0.3684 nm^-1
relaxation time at E = kT, 300 K: 0.3840 ps
thermal average of sqrt(E/kT): 1.5045
mean relaxation time, 300 K: 0.5777 ps
dipole mobility, 150 K: 3592 cm2/Vs
dipole mobility, 300 K: 5080 cm2/Vs
dipole mobility, 600 K: 7185 cm2/Vs
temperature exponent, 150 to 600 K: 0.50000
mobility ratio for 10 % larger mass: 0.867
150 K screened / unscreened mobility: 1.0291
150 K finite pair / point mobility: 1.0051
150 K degenerate / classical mobility: 1.00130
150 K mean free path at E = kT: 40.9 nm
150 K k times mean free path: 10.7
150 K field for drift = 0.1 thermal speed: 420 V/cm
150 K charged-centre mobility (1e16 cm^-3): 22486 cm2/Vs
150 K charged density matching dipoles: 6.26e+16 cm^-3
150 K optical-phonon mobility: 8.58e+04 cm2/Vs
150 K piezoelectric mobility: 11028 cm2/Vs
150 K acoustic mobility: 60383 cm2/Vs
150 K total mobility without dipoles: 5313 cm2/Vs
150 K total mobility with dipoles: 2102 cm2/Vs
300 K screened / unscreened mobility: 1.0090
300 K finite pair / point mobility: 1.0102
300 K degenerate / classical mobility: 1.00046
300 K mean free path at E = kT: 81.9 nm
300 K k times mean free path: 30.2
300 K field for drift = 0.1 thermal speed: 420 V/cm
300 K charged-centre mobility (1e16 cm^-3): 50578 cm2/Vs
300 K charged density matching dipoles: 9.96e+16 cm^-3
300 K optical-phonon mobility: 2.05e+03 cm2/Vs
300 K piezoelectric mobility: 7798 cm2/Vs
300 K acoustic mobility: 21349 cm2/Vs
300 K total mobility without dipoles: 1268 cm2/Vs
300 K total mobility with dipoles: 942 cm2/Vs
no test failed
```
